# Why mildly endothermic ligand exchange nearly completes in a flow reactor: verification in Python

```python
"""
Result under test: for TiCl4(g) + OH(s) <-> OTiCl3(s) + HCl(g) in a stirred
flow reactor, the precursor fed per site to reach conversion x is
    phi = x + L/D + (L - x)/K,     L = -ln(1 - x).
K: equilibrium constant; D: initial forward rate in undepleted precursor divided
by the feed rate; y: HCl fraction of the reactive gas (HCl + precursor).
Entropies are in units of the Boltzmann constant. Bond lengths, wavenumbers and
reactor data are rough model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import gammaln

kB, h, c, eV = const.k, const.h, const.c, const.e
amu = const.atomic_mass
torr = const.atm / 760
T = 573.0
kT = kB * T
kT_eV = kT / eV
p0 = const.bar

# ---------- entropies ----------
m_Cl, m_H = 35.45 * amu, 1.008 * amu
m_HCl = m_Cl + m_H
m_pre = 47.867 * amu + 4 * m_Cl
r_HCl, r_TiCl = 0.13e-9, 0.22e-9
I_HCl = m_H * m_Cl / m_HCl * r_HCl**2
I_pre = 8 / 3 * m_Cl * r_TiCl**2


def rot_const(inertia):
    return h**2 / (8 * np.pi**2 * inertia)


def thermal_length(mass):
    return h / np.sqrt(2 * np.pi * mass * kT)


def s_trans(mass):
    return 2.5 + np.log(kT / (p0 * thermal_length(mass)**3))


def s_linear(inertia):
    return 1 + np.log(kT / rot_const(inertia))


def s_sphere(inertia, sigma):
    return 1.5 + np.log(np.sqrt(np.pi) / sigma * (kT / rot_const(inertia))**1.5)


def s_vib(wavenumbers):
    u = h * c * 100 * np.asarray(wavenumbers, float) / kT
    return float(np.sum(u / np.expm1(u) - np.log(-np.expm1(-u))))


def s_levels(energies, degeneracy, sigma=1):
    weights = degeneracy * np.exp(-energies / kT)
    q = weights.sum()
    return np.log(q / sigma) + (weights * energies).sum() / q / kT


J = np.arange(3000.0)
assert abs(s_levels(rot_const(I_HCl) * J * (J + 1), 2 * J + 1)
           - s_linear(I_HCl)) < 1e-3
assert abs(s_levels(rot_const(I_pre) * J * (J + 1), (2 * J + 1)**2, 12)
           - s_sphere(I_pre, 12)) < 1e-3
for wn in (20.0, 450.0):
    assert abs(s_levels(h * c * 100 * wn * J, np.ones_like(J)) - s_vib([wn])) < 1e-8
# particle in a box: level sum against box length / thermal length (edge term 1/2)
box = 20e-9
n_box = np.arange(1.0, 40000.0)
for mass in (m_HCl, m_pre):
    q_box = np.exp(-n_box**2 * h**2 / (8 * mass * box**2) / kT).sum()
    assert abs((q_box + 0.5) * thermal_length(mass) / box - 1) < 1e-6

new_modes = [700, 200, 200, 50, 50, 20]      # TiCl3 group held on the surface
lost_modes = [450, 130, 130, 3700, 900, 300]  # one Ti-Cl ligand and the OH proton
S_HCl = s_trans(m_HCl) + s_linear(I_HCl) + s_vib([3000])
S_pre = s_trans(m_pre) + s_sphere(I_pre, 12)
S_new, S_lost = s_vib(new_modes), s_vib(lost_modes)
dS = S_HCl + S_new - S_pre - S_lost
dH = 0.05


def K_of(enthalpy):
    return np.exp(dS - enthalpy / kT_eV)


K = K_of(dH)
dG = dH - kT_eV * dS

# ---------- reactor ----------
sccm = const.atm * 1e-6 / (kB * 273.15) / 60   # molecules per second
feed, total_flow = 10 * sccm, 200 * sccm
p_tot = 1.0 * torr
p_pre = p_tot * feed / total_flow
area, gap, length = 0.02, 0.01, 0.10
volume = area / 2 * gap
sites = 3e18 * area
s_fwd = 1e-3
D = s_fwd * p_pre / np.sqrt(2 * np.pi * m_pre * kT) * area / feed
holdup = p_pre * volume / kT / sites


def return_prob(K_):
    return s_fwd / K_ * np.sqrt(m_HCl / m_pre)


def phi_flow(x, K_, D_):
    L = -np.log(1 - x)
    return x + L / D_ + (L - x) / K_


def phi_closed(x, K_):
    return x + x**2 / (K_ * (1 - x))


def equilibrate(x, dose, K_):
    """Conversion after a closed dose meets a surface at conversion x."""
    a = 1 - K_
    b = K_ * (1 + dose + x) - x
    d = -K_ * (dose + x)
    return (-b + np.sqrt(b * b - 4 * a * d)) / (2 * a)


def lattice_mean(dose, K_, n_sites=4000):
    """Mean conversion from an explicit sum over all states of a finite system."""
    n_pre = dose * n_sites
    n = np.arange(0, int(min(n_sites, n_pre)) + 1)
    lnw = (gammaln(n_sites + 1) - gammaln(n + 1) - gammaln(n_sites - n + 1)
           - gammaln(n_pre - n + 1) - gammaln(n + 1) + n * np.log(K_))
    w = np.exp(lnw - lnw.max())
    return (n * w).sum() / w.sum() / n_sites


def phi_ode(x_end, K_, D_, hold):
    """Coupled surface and gas balances, gas hold-up included."""
    def rhs(_, z):
        x, y = z
        rate = D_ * ((1 - x) * (1 - y) - x * y / K_)
        return [rate, (rate - y) / hold]

    def reached(_, z):
        return z[0] - x_end
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 5 * phi_flow(x_end, K_, D_) + 50 * hold), [0, 0],
                    method="Radau", rtol=1e-7, atol=1e-10, events=reached)
    return sol.t_events[0][0]


def phi_series(x_end, n_cells):
    """Feed for the mean, and for the last cell, to reach x_end."""
    def rhs(_, x):
        out = np.empty(n_cells)
        y_in = 0.0
        for i in range(n_cells):
            fwd = D * (1 - x[i])
            y = (n_cells * y_in + fwd) / (n_cells + fwd + D * x[i] / K)
            out[i] = n_cells * (y - y_in)
            y_in = y
        return out

    def mean_done(_, x):
        return x.mean() - x_end

    def last_done(_, x):
        return x[-1] - x_end
    last_done.terminal = True
    sol = solve_ivp(rhs, (0, 5 * phi_flow(x_end, K, D)), np.zeros(n_cells),
                    method="LSODA", rtol=1e-7, atol=1e-9,
                    events=[mean_done, last_done])
    return sol.t_events[0][0], sol.t_events[1][0]


target = 0.99
phi = phi_flow(target, K, D)
L99 = -np.log(1 - target)
seconds = sites / feed

for K_, D_, x_ in ((K, D, target), (K, D, 0.5), (0.3, 2.0, 0.9), (5.0, 0.5, 0.95)):
    assert abs(phi_ode(x_, K_, D_, 1e-3) / phi_flow(x_, K_, D_) - 1) < 2e-3
for dose in (1, 20, 600):
    assert abs(lattice_mean(dose, K) - equilibrate(0, dose, K)) < 1e-3
assert abs(equilibrate(0, phi_closed(target, K), K) - target) < 1e-8

# same total precursor, split into equilibrated doses with removal after each
phi_eq = target + (L99 - target) / K
split = {}
for n_doses in (1, 10, 100, 10000):
    x = 0.0
    for _ in range(n_doses):
        x = equilibrate(x, phi_eq / n_doses, K)
    split[n_doses] = x
assert abs(split[10000] - target) < 2e-4
assert split[1] < split[10] < split[100] < split[10000]

# ---------- control: HCl kept on the surface, same enthalpy ----------
dS_kept = dS - s_trans(m_HCl) - s_linear(I_HCl) + s_vib([100] * 5)
ratio_kept = np.exp(dS_kept - dH / kT_eV) * p_pre / p0
x_kept = ratio_kept / (1 + ratio_kept)
assert x_kept < 1e-3

# ---------- sizes of neglected effects ----------
phi_hold = phi_ode(target, K, D, holdup)
m_N2 = 28.01 * amu
mu = m_pre * m_N2 / (m_pre + m_N2)
density = p_tot / kT
diff = 3 / (8 * density * (0.5e-9)**2) * np.sqrt(kT / (2 * np.pi * mu))
residence = density * volume / total_flow
peclet = length**2 / residence / diff
cells = max(2, int(round(peclet / 2)))
assert abs(phi_series(target, 1)[0] / phi - 1) < 1e-3
phi_mean, phi_last = phi_series(target, cells)
assert phi_mean < phi_last < phi
w_rep = 0.05
phi_rep = quad(lambda x: 1 + 1 / (D * (1 - x))
               + x * np.exp(w_rep * x / kT_eV) / (K * (1 - x)), 0, target)[0]
I_axis = 3 * m_Cl * r_TiCl**2 * 8 / 9
s_free = 0.5 + np.log(np.sqrt(np.pi * kT / rot_const(I_axis)) / 3)
rotor_factor = np.exp(s_free - s_vib([20]))
y_end = 1 / (1 + 1 / (D * (1 - target)) + target / (K * (1 - target)))
impurity = K / (target / (1 - target) + K)
dS_bridge = S_HCl - S_lost
dH_bridge = kT_eV * (dS_bridge + np.log(p0 / p_pre) - np.log(target / (1 - target)))

print(f"temperature {T:.0f} K, kT = {kT_eV:.4f} eV")
print("bond lengths HCl, Ti-Cl: %.2f, %.2f nm" % (r_HCl * 1e9, r_TiCl * 1e9))
print("new surface modes (cm^-1):", new_modes)
print("lost modes (cm^-1):", lost_modes)
print(f"T*S of HCl gas at 1 bar: {kT_eV*S_HCl:.3f} eV")
print(f"T*S of precursor translation+rotation: {kT_eV*S_pre:.3f} eV")
print(f"T*S of new surface modes: {kT_eV*S_new:.3f} eV")
print(f"T*S of lost modes: {kT_eV*S_lost:.3f} eV")
print(f"reaction entropy: {dS:.2f} k_B; T*dS = {kT_eV*dS:.3f} eV")
print(f"dH = {dH:.2f} eV, dG = {dG:.3f} eV, K = {K:.3e}")
print(f"HCl kept on surface (five 100 cm^-1 modes): x = {x_kept:.1e}")
print(f"precursor pressure {p_pre/torr:.3f} Torr of {p_tot/torr:.1f} Torr")
print(f"precursor flow {feed/sccm:.0f} sccm, total {total_flow/sccm:.0f} sccm")
print(f"wall area {area:.3f} m^2, gap {gap*1e3:.0f} mm, length {length*1e3:.0f} mm")
print(f"sites {sites:.2e}, feed {feed:.3e} molecules/s")
print(f"feed per site per second: {1/seconds:.1f} 1/s")
print(f"forward reaction probability {s_fwd:.1e}, D = {D:.3f}")
print(f"HCl return probability: {return_prob(K):.3f}")
print(f"closed vessel, one precursor per site: x = {equilibrate(0, 1, K):.4f}")
print(f"target conversion {target:.2f}, L = {L99:.3f}")
print(f"flow terms: {target:.2f} + {L99/D:.1f} + {(L99-target)/K:.1f} per site")
print(f"flow total: {phi:.1f} precursors per site, time {phi*seconds:.2f} s")
print(f"closed vessel for same x: {phi_closed(target, K):.0f} per site")
print(f"closed/flow precursor ratio: {phi_closed(target, K)/phi:.1f}")
print(f"split of {phi_eq:.1f} precursors per site into equilibrated doses:")
for n_doses, x in split.items():
    print(f"  {n_doses} doses: x = {x:.4f}")
print("dH (eV), K, precursors per site, time (s), HCl return probability:")
for enthalpy in (0.0, 0.05, 0.10):
    K_ = K_of(enthalpy)
    assert return_prob(K_) < 1
    f_ = phi_flow(target, K_, D)
    print(f"  {enthalpy:.2f}  {K_:.2e}  {f_:.0f}  {f_*seconds:.1f}  {return_prob(K_):.3f}")
print(f"gas hold-up: {holdup:.2f} precursors per site")
print(f"flow total with hold-up: {phi_hold:.1f} per site")
print(f"diffusivity {diff:.4f} m^2/s, residence time {residence*1e3:.1f} ms")
print(f"diffusion time across gap: {gap**2/diff*1e3:.1f} ms")
print(f"Peclet number of the precursor {peclet:.1f}, applied to HCl too although HCl diffuses faster and back-mixes more; tanks in series {cells}")
print(f"series, mean at target: {phi_mean:.1f} per site, {phi_mean*seconds:.2f} s")
print(f"series, last tank at target: {phi_last:.1f} per site, {phi_last*seconds:.2f} s")
print(f"repulsion {w_rep:.2f} eV at full coverage: {phi_rep:.0f} per site")
print(f"free rotor instead of 20 cm^-1 mode: K times {rotor_factor:.2f}")
print(f"HCl fraction of reactive gas at target: {y_end:.2e}")
print(f"largest purge reversal by HCl already in the gas (per site): {holdup*y_end:.1e}")
print(f"HCl feed impurity that caps x at target: {impurity:.2e}")
print(f"bridging step entropy: {dS_bridge:.2f} k_B, T*dS = {kT_eV*dS_bridge:.3f} eV")
print(f"bridging: largest dH for target at {p_pre/torr:.3f} Torr HCl: {dH_bridge:.2f} eV")
print("tests ok")
```

Printed output:

```
temperature 573 K, kT = 0.0494 eV
bond lengths HCl, Ti-Cl: 0.13, 0.22 nm
new surface modes (cm^-1): [700, 200, 200, 50, 50, 20]
lost modes (cm^-1): [450, 130, 130, 3700, 900, 300]
T*S of HCl gas at 1 bar: 1.224 eV
T*S of precursor translation+rotation: 1.783 eV
T*S of new surface modes: 0.696 eV
T*S of lost modes: 0.339 eV
reaction entropy: -4.08 k_B; T*dS = -0.202 eV
dH = 0.05 eV, dG = 0.252 eV, K = 6.121e-03
HCl kept on surface (five 100 cm^-1 modes): x = 1.1e-12
precursor pressure 0.050 Torr of 1.0 Torr
precursor flow 10 sccm, total 200 sccm
wall area 0.020 m^2, gap 10 mm, length 100 mm
sites 6.00e+16, feed 4.478e+18 molecules/s
feed per site per second: 74.6 1/s
forward reaction probability 1.0e-03, D = 0.238
HCl return probability: 0.072
closed vessel, one precursor per site: x = 0.0726
target conversion 0.99, L = 4.605
flow terms: 0.99 + 19.4 + 590.6 per site
flow total: 611.0 precursors per site, time 8.19 s
closed vessel for same x: 16013 per site
closed/flow precursor ratio: 26.2
split of 591.6 precursors per site into equilibrated doses:
  1 doses: x = 0.8159
  10 doses: x = 0.9763
  100 doses: x = 0.9887
  10000 doses: x = 0.9900
dH (eV), K, precursors per site, time (s), HCl return probability:
  0.00  1.68e-02  235  3.1  0.026
  0.05  6.12e-03  611  8.2  0.072
  0.10  2.22e-03  1646  22.1  0.197
gas hold-up: 1.40 precursors per site
flow total with hold-up: 619.4 per site
diffusivity 0.0157 m^2/s, residence time 18.8 ms
diffusion time across gap: 6.4 ms
Peclet number of the precursor 33.9, applied to HCl too although HCl diffuses faster and back-mixes more; tanks in series 17
series, mean at target: 210.1 per site, 2.81 s
series, last tank at target: 271.2 per site, 3.63 s
repulsion 0.05 eV at full coverage: 1456 per site
free rotor instead of 20 cm^-1 mode: K times 1.87
HCl fraction of reactive gas at target: 6.03e-05
largest purge reversal by HCl already in the gas (per site): 8.5e-05
HCl feed impurity that caps x at target: 6.18e-05
bridging step entropy: 17.93 k_B, T*dS = 0.885 eV
bridging: largest dH for target at 0.050 Torr HCl: 1.13 eV
tests ok
```
